\section*{What limits the resonant tunnelling current from a cascade injector into the upper laser level?}

\textbf{Question.} I am modelling a terahertz cascade structure with GaAs wells and AlGaAs barriers. In each period, electrons tunnel from an injector state through a barrier into the upper laser level. At resonance the two levels anticross with a splitting $2\hbar\Omega$. If I treat the barrier with a golden-rule rate, the rate grows as $\Omega^2$, so a thinner barrier would give more and more current. What stops this growth? How do the detuning, the dephasing time and the lifetime of the upper level enter the current density? I would like to see the full derivation from a density matrix, and one worked number.

\bigskip
\textbf{Answer.} The growth stops because each period holds a fixed number of electrons, and they leave the upper level at a finite rate. Strong coupling equalises the two populations, and the current is then set by how fast the upper level empties. The derivation below gives the current for any coupling strength within a two-level model.

\subsection*{Premises and conventions}

Let $|1\rangle$ be the injector state and $|2\rangle$ the upper laser level, each localised on its own side of the barrier and orthogonal to the other. Their energies are $E_1$ and $E_2$, the detuning is $\delta=E_1-E_2$, and $e>0$ is the elementary charge. $J$ is the magnitude of the current density, with electron flow from 1 to 2 counted as positive. The model rests on these premises:

\begin{enumerate}
\item Both subbands are parabolic with the same in-plane mass $m$. Tunnelling conserves the in-plane wave vector $\mathbf k$ and the spin, with a coupling $\hbar\Omega$ that does not depend on $\mathbf k$. The phases of the states are chosen so that $\Omega>0$.
\item An electron leaves level 2 at the rate $1/\tau$ and goes forward to the injector state of the next period. The time spent on the way is set to zero, and there is no thermal return.
\item All periods are in the same condition. State 1 therefore gains electrons from the previous period at the rate at which level 2 loses them to the next one. They arrive with no phase relation to level 2.
\item The coherence between 1 and 2 decays at the rate $1/\tau_p$, the same for all $\mathbf k$.
\item The sheet density per period, $N_s$, counts the electrons in both levels and both spins.
\end{enumerate}

\subsection*{Reduction to a two-by-two problem}

For each $\mathbf k$ the Hamiltonian is
\begin{equation}
H_{\mathbf k}=\frac{\hbar^2k^2}{2m}\begin{pmatrix}1&0\\0&1\end{pmatrix}+H,\qquad
H=\begin{pmatrix}E_1&\hbar\Omega\\ \hbar\Omega&E_2\end{pmatrix}.
\label{eq:H}
\end{equation}
The eigenvalues of $H$ differ by $\sqrt{\delta^2+4\hbar^2\Omega^2}$, which is $2\hbar\Omega$ at resonance, as the question defines it.

The kinetic term is a multiple of the unit matrix and drops out of every commutator. The equations of motion then have the same coefficients for all $\mathbf k$, so they can be summed over $\mathbf k$ and spin. Scattering within a subband conserves the number of electrons in it and cancels in the summed populations. Dividing the sums by the total number of electrons in the period leaves one matrix $\rho_{ij}=\langle i|\rho|j\rangle$ with
\begin{equation}
\rho_{11}+\rho_{22}=1,\qquad \rho_{21}=\rho_{12}^*.
\label{eq:norm}
\end{equation}

\subsection*{Equations of motion}

The coherent part is $\dot\rho=-(i/\hbar)[H,\rho]$. The two commutator elements needed are
\begin{equation}
[H,\rho]_{11}=\hbar\Omega(\rho_{21}-\rho_{12})=-2i\hbar\Omega\,\mathrm{Im}\,\rho_{12},
\end{equation}
\begin{equation}
[H,\rho]_{12}=\delta\,\rho_{12}-\hbar\Omega(\rho_{11}-\rho_{22}).
\end{equation}
The trace of a commutator vanishes, so $[H,\rho]_{22}=-[H,\rho]_{11}$. Adding the relaxation terms of premises 2 to 4 gives
\begin{equation}
\dot\rho_{22}=2\Omega\,\mathrm{Im}\,\rho_{12}-\frac{\rho_{22}}{\tau}=-\dot\rho_{11},
\label{eq:pop}
\end{equation}
\begin{equation}
\dot\rho_{12}=-\left(\frac{1}{\tau_p}+\frac{i\delta}{\hbar}\right)\rho_{12}+i\Omega(\rho_{11}-\rho_{22}).
\label{eq:coh}
\end{equation}

The two times cannot be chosen freely. Set $\Omega=0$ and start with a nonzero coherence. Then $|\rho_{12}|^2$ falls as $e^{-2t/\tau_p}$, while $\rho_{11}\rho_{22}\le\rho_{22}(0)\,e^{-t/\tau}$. A density matrix must satisfy $|\rho_{12}|^2\le\rho_{11}\rho_{22}$ at all times, which requires $\tau_p\le2\tau$.

\subsection*{The tunnelling rate}

The first term on the right of \eqref{eq:pop} is the net probability per unit time of crossing the barrier from 1 to 2. The current density through the barrier is therefore
\begin{equation}
J=eN_s\,2\Omega\,\mathrm{Im}\,\rho_{12}.
\label{eq:Jdef}
\end{equation}
In the steady state, \eqref{eq:coh} gives
\begin{equation}
\rho_{12}=\frac{i\Omega\tau_p}{1+i\delta\tau_p/\hbar}\,(\rho_{11}-\rho_{22}).
\end{equation}
Multiplying numerator and denominator by $1-i\delta\tau_p/\hbar$ and taking the imaginary part gives
\begin{equation}
2\Omega\,\mathrm{Im}\,\rho_{12}=\Gamma(\rho_{11}-\rho_{22}),\qquad
\Gamma=\frac{2\Omega^2\tau_p}{1+(\delta\tau_p/\hbar)^2}.
\label{eq:Gamma}
\end{equation}
$\Gamma$ is the rate that grows as $\Omega^2$. It multiplies the population difference, because the same rate acts forwards and backwards.

\subsection*{The populations and the current}

In the steady state, \eqref{eq:pop} equates the tunnelling flow to the decay of level 2:
\begin{equation}
\Gamma(\rho_{11}-\rho_{22})=\frac{\rho_{22}}{\tau}.
\end{equation}
With $\rho_{11}=1-\rho_{22}$ from \eqref{eq:norm}, this becomes $\Gamma\tau(1-2\rho_{22})=\rho_{22}$, so
\begin{equation}
\rho_{22}=\frac{\Gamma\tau}{1+2\Gamma\tau}.
\label{eq:r22}
\end{equation}
The current \eqref{eq:Jdef} equals $eN_s\rho_{22}/\tau$, that is, $eN_s\Gamma/(1+2\Gamma\tau)$. Inserting $\Gamma$ and multiplying numerator and denominator by $1+(\delta\tau_p/\hbar)^2$ gives the Kazarinov--Suris form
\begin{equation}
\boxed{\,J=eN_s\,\frac{2\Omega^2\tau_p}{1+(\delta/\hbar)^2\tau_p^2+4\Omega^2\tau_p\tau}\,}
\label{eq:KS}
\end{equation}

\subsection*{What the formula says about the barrier}

\textbf{Weak coupling.} For $\Omega\to0$ with the other parameters fixed, the last term of the denominator drops out and $J\to eN_s\Gamma$. At resonance this is $2eN_s\Omega^2\tau_p$. The lifetime $\tau$ has disappeared, and the golden-rule growth with $\Omega^2$ is recovered.

\textbf{Strong coupling.} The derivative of $\Gamma/(1+2\Gamma\tau)$ with respect to $\Gamma$ is $1/(1+2\Gamma\tau)^2>0$, so $J$ rises steadily with $\Omega$. For $\Omega\to\infty$ at fixed $\delta$, $\tau_p$ and $\tau$ it approaches
\begin{equation}
J_{\mathrm{sat}}=\frac{eN_s}{2\tau}.
\label{eq:sat}
\end{equation}
The factor $1/2$ is the population of level 2: by \eqref{eq:r22}, $\rho_{22}\to1/2$. Neither $\Omega$ nor $\tau_p$ remains in the limit.

\textbf{Width of the resonance.} As a function of $\delta$, \eqref{eq:KS} is a Lorentzian. It falls to half its peak when $(\delta\tau_p/\hbar)^2$ equals the rest of the denominator, that is, at $|\delta|=\delta_{1/2}$ with
\begin{equation}
\delta_{1/2}=\frac{\hbar}{\tau_p}\sqrt{1+4\Omega^2\tau_p\tau}.
\label{eq:width}
\end{equation}
Stronger coupling therefore broadens the resonance as well as raising its peak.

\subsection*{A worked number}

Take a model injector of the GaAs/AlGaAs terahertz kind. All its parameters are assumed: a splitting $2\hbar\Omega$ of 1~meV, a dephasing time $\tau_p$ of 0.3~ps, a lifetime $\tau$ of 5~ps, and one electron per 3000~nm$^2$ in each period, so that $N_s$ is the inverse of this area. These times satisfy $\tau_p\le2\tau$.

The coupling enters through the dimensionless product
\begin{equation}
4\Omega^2\tau_p\tau=3.46.
\end{equation}
The saturation value \eqref{eq:sat} is 534~A/cm$^2$. At resonance, \eqref{eq:KS} gives
\begin{equation}
J(\delta=0)=414\ \mathrm{A/cm^2},
\end{equation}
which is a fraction 0.776 of the saturation value. The upper level then holds a fraction 0.388 of the electrons.

The half-width \eqref{eq:width} is 4.63~meV. At an assumed detuning of 4~meV the current density is 237~A/cm$^2$.

Now make the barrier thinner so that the splitting doubles, with $\tau_p$, $\tau$ and $N_s$ unchanged. The resonant current density becomes 498~A/cm$^2$. It has grown by a factor of 1.20, whereas the golden-rule rate has grown by a factor of 4. In this model injector, the emptying of the upper level already limits most of the gain from a thinner barrier.